# Resonance width of a GaAs double-barrier well from a bouncing electron

## Problem

An electron in a GaAs well of width $L=5$ nm has a resonant level at $E_0=80$ meV above the well bottom. The barrier on each side transmits an electron of this energy with probability $T_1=T_2=0.01$. The effective mass is $m=0.067\,m_0$.

(a) Treat the electron as a particle bouncing between the barriers, with no time spent in turning round. Estimate the energy width of the resonance.

(b) Show by wave mechanics that this width is the full width at half maximum of the transmission peak, and find what the estimate leaves out.

(c) Find a rectangular barrier that puts the lowest level at 80 meV and transmits one percent. Correct the estimate for it.

Motion is one-dimensional and coherent, the bands are flat and parabolic, the mass is the same everywhere, and the potential outside the barriers equals that of the well bottom.

## Hints

1. How often does the electron hit a barrier, and what fraction of the probability is lost per round trip?
2. A resonance occurs when the phase gathered in a round trip is a multiple of $2\pi$. How fast does that phase change with energy?
3. Compare 80 meV with the lowest level between hard walls 5 nm apart.

## Solution

### (a) The bouncing particle

From $E=mv^2/2$ the speed is $v=\sqrt{2E_0/m}=648$ nm/ps. A round trip covers $2L$ and takes

$$t_0=\frac{2L}{v}=\frac{10\ \text{nm}}{648\ \text{nm/ps}}=15.4\ \text{fs}.$$

Each round trip includes one encounter with each barrier, so the probability of staying is multiplied by $(1-T_1)(1-T_2)$. After a time $t$ there have been $t/t_0$ round trips, and the occupation is

$$P(t)=[(1-T_1)(1-T_2)]^{t/t_0}=e^{-\gamma t},\qquad \gamma=-\frac{\ln[(1-T_1)(1-T_2)]}{t_0}\approx\frac{T_1+T_2}{t_0},$$

where $\ln(1-T)\approx -T$ for small $T$.

If the occupation decays as $e^{-\gamma t}$, the amplitude varies as $e^{-iE_0t/\hbar-\gamma t/2}$. Its Fourier transform over $t>0$ is proportional to $1/(E-E_0+i\hbar\gamma/2)$. The squared modulus falls to half its peak at $|E-E_0|=\hbar\gamma/2$, so the full width is $\hbar\gamma$:

$$\Gamma_0=\frac{\hbar v}{2L}(T_1+T_2)=42.66\ \text{meV}\times0.02=0.85\ \text{meV}.$$

Keeping the logarithm gives 0.857 meV instead of 0.853 meV. The lifetime is $\hbar/\Gamma_0=0.77$ ps, or about 50 round trips.

### (b) The same width from waves

The wavelength in the well is $2\pi/k=16.75$ nm, longer than the well itself, so a small packet travelling to and fro is not a literal picture. Summing waves avoids it.

Let $r_1,r_2$ be the reflection amplitudes seen from inside the well, with phases $\varphi_1,\varphi_2$ measured at the barrier faces, and let $R_i=|r_i|^2=1-T_i$. A wave that enters through barrier 1 may leave through barrier 2 at once or after any number of round trips. The transmitted amplitude is a geometric series with ratio $r_1r_2e^{2ikL}$, so the total transmission is

$$T(E)=\frac{T_1T_2}{|1-\rho e^{i\Phi}|^2},\qquad \rho=\sqrt{R_1R_2},\qquad \Phi=2kL+\varphi_1+\varphi_2 .$$

The denominator is

$$1+\rho^2-2\rho\cos\Phi=(1-\rho)^2+4\rho\sin^2(\Phi/2).$$

It is smallest at $\Phi=2\pi n$. Close to that point $\Phi-2\pi n\approx\Phi'(E-E_0)$, with $\Phi'=d\Phi/dE$, and hence $4\sin^2(\Phi/2)\approx\Phi'^2(E-E_0)^2$. For small $T_i$, $1-\rho\approx(T_1+T_2)/2$, and the factor $\rho$ in the second term may be set to 1. Then

$$T(E)\approx\frac{T_1T_2}{\left(\frac{T_1+T_2}{2}\right)^2+\Phi'^2(E-E_0)^2}.$$

The two terms below are equal at half maximum, which gives

$$\Gamma=\frac{T_1+T_2}{\Phi'},\qquad T(E_0)=\frac{4T_1T_2}{(T_1+T_2)^2}.$$

This requires an isolated resonance, with $T_1$ and $T_2$ nearly constant across it.

Since $E=\hbar^2k^2/2m$, we have $dk/dE=m/(\hbar^2k)=1/(\hbar v)$. If the reflection phases do not depend on energy, $\Phi'=2L/(\hbar v)$, and $\Gamma$ becomes $\Gamma_0$. The bouncing estimate therefore leaves out $d\varphi_i/dE$. Since $\hbar\Phi'$ plays the part of the round-trip time, $\hbar\,d\varphi_i/dE$ is the delay at barrier $i$.

### (c) A barrier that fits the level

Hard walls give $r=-1$, hence $kL=\pi$ for the lowest level, which would lie at 224 meV. Here $kL=1.875$. The reflection phases must supply the difference, so they cannot be those of hard walls.

**Phase and delay.** Take first a very thick barrier of height $V_0$ starting at $x=0$. The wave is $e^{ikx}+re^{-ikx}$ on the left and $Ce^{-\kappa x}$ on the right, with $\kappa=\sqrt{2m(V_0-E)}/\hbar$. Continuity of the wave and its slope requires

$$1+r=C,\qquad ik(1-r)=-\kappa C .$$

Eliminating $C$ gives $ik+\kappa=r(ik-\kappa)$, or

$$r=\frac{k-i\kappa}{k+i\kappa}=e^{-2i\theta},\qquad \tan\theta=\frac{\kappa}{k},\qquad \varphi=-2\theta .$$

The sum $k^2+\kappa^2=2mV_0/\hbar^2\equiv k_0^2$ does not depend on energy. Thus $\cos\theta=k/k_0$ and $\sin\theta=\kappa/k_0$. Differentiating the cosine gives $-\sin\theta\,d\theta/dE=(1/k_0)\,dk/dE$, so

$$\frac{d\varphi}{dE}=-2\frac{d\theta}{dE}=\frac{2}{\kappa}\frac{dk}{dE}.$$

Each reflection acts like an extra path $2/\kappa$, once in and once out of the penetration depth $1/\kappa$. With two barriers,

$$\Phi'=\frac{2}{\hbar v}\left(L+\frac{2}{\kappa}\right),\qquad \Gamma=\frac{\hbar v\,(T_1+T_2)}{2(L+2/\kappa)} .$$

**Height.** The lowest resonance has $\Phi=2kL-4\theta=0$, so $\theta=kL/2$. Because $\cos^2\theta=k^2/k_0^2=E_0/V_0$,

$$V_0=\frac{E_0}{\cos^2(kL/2)}=228.5\ \text{meV},\qquad \kappa=k\tan(kL/2)=0.511\ \text{nm}^{-1}.$$

**Thickness.** Let the barrier end at $x=b$, where the outgoing wave has value $t$ and slope $ikt$. Carrying these back through the barrier gives

$$\psi(0)=t\left(\cosh\kappa b-\frac{ik}{\kappa}\sinh\kappa b\right),\qquad \psi'(0)=t\,(ik\cosh\kappa b-\kappa\sinh\kappa b).$$

The incident amplitude, set to 1, is $\tfrac12[\psi(0)+\psi'(0)/(ik)]$. Therefore

$$1=t\left[\cosh\kappa b+\frac{i}{2}\left(\frac{\kappa}{k}-\frac{k}{\kappa}\right)\sinh\kappa b\right].$$

Taking the squared modulus and using $\cosh^2=1+\sinh^2$,

$$\frac1T=1+\left(\frac{k^2+\kappa^2}{2k\kappa}\right)^2\sinh^2\kappa b .$$

For $T=0.01$ this gives $b=5.765$ nm. At this thickness the added path per reflection, computed from the phase of the finite barrier, is 3.909 nm. The thick-barrier value $2/\kappa$ is 3.913 nm, so the approximation is adequate.

**Corrected width.** The effective well width is $5+3.91=8.91$ nm, and

$$\Gamma=0.853\ \text{meV}\times\frac{5}{8.91}=0.48\ \text{meV},$$

with a lifetime of 1.4 ps.

A numerical solution of the wave equation for this structure puts the peak at 79.9 meV with a full width of 0.480 meV. A separate calculation in time starts with a cosine wave confined to the well, keeps its components between 30 and 130 meV, and follows the occupation from 1.0 to 2.5 ps. The decay rate times $\hbar$ is again 0.480 meV.

The estimate of part (a) is thus 1.78 times the computed width. It gives the order of magnitude, and its error comes from the neglected penetration. The ratio $\Gamma_0/\Gamma=1+2/(\kappa L)$ shows when it may be used for thick rectangular barriers with the same mass as the well: $\kappa L$ must be much larger than 2. Here $\kappa L$ is about 2.6.

### The model beside a real device

The barrier height is in the rough range of AlGaAs barriers on GaAs. The thickness is large compared with the roughly 1 to 3 nm used in high-current resonant tunnelling diodes. At fixed height and mass, thinner barriers broaden the resonance, but such diodes often have higher barriers, which narrow it, so thickness alone does not fix the width. Several assumptions matter at the scale of the width:

- **Barrier mass.** A rough AlGaAs value of $0.09\,m_0$, with height and thickness held fixed, lowers the level to 73.3 meV and the width to 0.16 meV. The barriers then no longer transmit one percent. Refitting them to 80 meV and one percent (about 280 meV high and 4.3 nm thick) gives a width of 0.50 meV. The ratio $\Gamma_0/\Gamma$ is then 1.71, while the equal-mass formula $1+2/(\kappa L)$ would give 1.58.
- **Nonparabolicity.** With a rough coefficient of 0.6 eV$^{-1}$, the speed at 80 meV falls by 7 percent. So does $\Gamma_0$ at fixed $L$ and $T_i$. The same coefficient also reduces $\kappa$ in the barrier, and that effect is larger. With a mass $m[1+\alpha(E-V)]$, where $\alpha$ is this coefficient and $V$ the local band edge, and with height and thickness held fixed, each barrier transmits 1.25 percent at 80 meV, the level moves to 80.9 meV, and the width rises to 0.60 meV.
- **Bias.** A drop of 80 mV spread evenly over barriers and well, a field of 0.048 MV/cm, changes the width to 0.57 meV.
- **Interface steps.** One extra monolayer of well, about 0.28 nm, lowers the level by 4.9 meV, ten times the corrected width. Such steps across a device can hide the width of a single resonance.
- **Collisions.** Rough mobilities of 100 000 cm²/Vs at 77 K and 8000 cm²/Vs at 300 K correspond to $\hbar/\tau$ of 0.17 and 2.2 meV, where $\tau$ is the momentum relaxation time. Loss of phase is a different process, so these are orders of magnitude. They suggest that coherent motion is a poor assumption at 300 K.
- **Temperature.** The thermal window $-\partial f/\partial E$, with $f$ the Fermi function, is 23 meV wide at 77 K and 91 meV at 300 K. With one-dimensional leads a small-bias conductance averages $T(E)$ over this window. In a planar diode the sum over in-plane motion replaces the weight by $f$ itself, and the conductance against Fermi level is a step broadened by the same window. In neither case is the line shape resolved, although the size of the conductance is proportional to $\Gamma\,T(E_0)$.

Charge stored in the well, which shifts the level under current, is not included.

## Variation 1: unequal barriers

*The second barrier is made thicker at the same height, so that $T_2=0.0025$. Find the width and the peak transmission.*

The effective well width is unchanged to the accuracy used here, so the width scales with $T_1+T_2$:

$$\Gamma=0.479\ \text{meV}\times\frac{0.0125}{0.02}=0.299\ \text{meV},\qquad T(E_0)=\frac{4(0.01)(0.0025)}{(0.0125)^2}=0.64 .$$

The wave equation gives 0.300 meV and 0.638. As $T_2\to0$ the width tends to half its symmetric value, because the first barrier still leaks, while the peak falls as $4T_2/T_1$.

## Variation 2: thin, high barriers

*Each barrier is 0.02 nm thick and so high that it transmits one percent at 80 meV. The well width is $L=\pi/k=8.38$ nm. How good is the bouncing estimate?*

This barrier is a mathematical limit, not a layer that could be grown. Replace it by a delta function at $x=0$, across which the slope jumps by $2K\psi(0)$. Continuity gives $1+r=t$, and the jump gives $ikt-ik(1-r)=2Kt$. Substituting $t=1+r$ on the left leaves $2ikr=2K(1+r)$, so

$$r=-\frac{1}{1-ik/K},\qquad \varphi=\pi+\arctan\frac{k}{K},\qquad T=\frac{1}{1+K^2/k^2}.$$

One percent transmission requires $K/k=\sqrt{99}$, or $K=3.73$ nm$^{-1}$. Differentiating the phase gives an extra path per reflection of

$$\frac{d\varphi}{dk}=\frac{K}{K^2+k^2}\approx0.27\ \text{nm}.$$

For two barriers $d\Phi/dk=2(L+0.27\ \text{nm})$, so the bouncing estimate should be about 3 percent too wide.

For delta barriers the resonance condition $kL=\pi-\arctan(k/K)$ puts the peak at 75.1 meV, below 80 meV because $kL$ is less than $\pi$. The finite thickness of 0.02 nm lowers it a little further, and the computed peak lies at 74.8 meV. With speed and transmission taken at that energy, the bouncing estimate is 0.461 meV and the computed width is 0.448 meV, a 3 percent excess as expected. One percent transmission alone therefore does not fix the accuracy of the estimate; the delay at the barriers, relative to the crossing time of the well, does. The numerical output below lists the values for all three structures.

## Numbers as computed

```
effective mass: 0.067 m0
level energy: 80.0 meV
well width: 5.00 nm
transmission of each barrier: 0.010
wave number k: 0.3751 1/nm
phase k L: 1.8754 rad
wavelength in well: 16.75 nm
speed: 648.1 nm/ps
bare round-trip time: 15.43 fs
hbar / round-trip time: 42.66 meV
BARE WIDTH: 0.853 meV
bare width with logarithm: 0.857 meV
bare lifetime: 0.772 ps
hard-wall ground level: 224.5 meV
barrier height V0: 228.5 meV
barrier kappa: 0.5111 1/nm
penetration length 1/kappa: 1.957 nm
barrier thickness b: 5.765 nm
added path per reflection, computed: 3.909 nm
added path per reflection, 2/kappa: 3.913 nm
effective well width: 8.913 nm
CORRECTED WIDTH: 0.479 meV
corrected lifetime: 1.375 ps
computed peak energy: 79.925 meV
computed peak transmission: 1.00000
computed FWHM: 0.4802 meV
width from complex energy: 0.4801 meV
width from decay in time: 0.4799 meV
bare width / computed FWHM: 1.777
unequal case, second transmission: 0.0025
unequal case, width formula: 0.2991 meV
unequal case, computed FWHM: 0.3000 meV
unequal case, peak formula: 0.6400
unequal case, computed peak: 0.6385
thin-barrier case, well width: 8.376 nm
thin-barrier case, peak energy: 74.79 meV
thin-barrier case, bare width: 0.4607 meV
thin-barrier case, computed FWHM: 0.4476 meV
rough barrier mass: 0.090 m0
heavier barrier, level: 73.34 meV
heavier barrier, width: 0.160 meV
rough nonparabolicity: 0.60 1/eV
nonparabolic speed / parabolic speed: 0.934
applied bias: 80 mV
field at this bias: 0.0484 MV/cm
biased level above emitter edge: 39.48 meV
biased width: 0.567 meV
rough monolayer thickness: 0.283 nm
level shift, one monolayer wider: -4.86 meV
rough mobility at 77 K: 100000 cm2/Vs
collision broadening at 77 K: 0.17 meV
thermal spread (FWHM) at 77 K: 23.4 meV
rough mobility at 300 K: 8000 cm2/Vs
collision broadening at 300 K: 2.16 meV
thermal spread (FWHM) at 300 K: 91.1 meV
```
